# Critical Radius and Barrier of an Island on a Regrowth Facet, part 1

(Sections cited here and not found follow in the second part.)

## The island and its barrier

When an amorphous layer regrows onto a flat crystal facet, a new crystal layer must start as a small island. For a circular island of height $h$, whose edge costs a free energy $b$ per length, and for a free energy $\Delta g$ released per volume crystallized, the critical radius and the barrier are

$$
r^* = \frac{b}{h\,\Delta g}, \qquad G^* = \frac{\pi b^2}{h\,\Delta g}.
$$

An island smaller than $r^*$ lowers its free energy by shrinking, and a larger one by growing. The barrier $G^*$ is the free energy needed to form the island of radius $r^*$ on a facet that was flat before.

The setting is a layer made amorphous by ion implantation and then annealed. The crystal below the layer is intact and serves as the template. The amorphous phase has the higher free energy, so the boundary between the two phases tends to move into the amorphous side. On a rough boundary atoms can join the crystal almost anywhere. On a flat, closely packed facet an atom that joins alone has few crystal neighbours, and the layer advances by the spreading of islands. The edge of an island is a step, and the step is what makes a small island costly.

The sign conventions are these. The quantity $\Delta g$ is the free energy per volume of the amorphous phase minus that of the crystal, so it is positive when regrowth is favoured. The step energy $b$ is positive too. Both are free energies at the anneal temperature, which means that they already contain the entropy of the two phases and of the step. The function $G(r)$ is the free energy of the facet with an island of radius $r$, minus that of the same facet without it, so $G(0)=0$.

Four assumptions define the model. The facet has no steps of its own near the island. The step energy depends neither on the direction of the edge nor on the radius. Strain is left out, and so is the small difference in density between the two phases. Finally, the island is treated as a continuum, so that $r$ can take any value. The second half estimates what some of these assumptions cost.

To find $G(r)$, take a piece of facet of area $A$ with a free energy $\sigma$ per area. Before the island forms, the boundary costs $\sigma A$. Afterwards the facet outside the island has the area $A-\pi r^2$, and the flat top of the island has the area $\pi r^2$. The top is the same crystal plane facing the same amorphous phase, so it also costs $\sigma$ per area. The flat parts together cost

$$
\sigma\,(A-\pi r^2)+\sigma\,\pi r^2=\sigma A .
$$

This equals the cost before, and the facet energy drops out of the difference. The old boundary under the island has not been added to; it has been lifted by $h$.

Two changes remain. The island has an edge of length $2\pi r$, which costs $2\pi r\,b$. Its volume is $\pi r^2 h$, and turning this volume from amorphous to crystalline releases $\pi r^2 h\,\Delta g$. A release lowers the free energy and enters with a minus sign:

$$
G(r)=2\pi b\,r-\pi h\,\Delta g\,r^2 .
$$

The side wall of the island is part of the step, so its energy is contained in $b$ and must not be counted again.

The first term grows in proportion to $r$ and the second in proportion to $r^2$. For small $r$ the linear term is the larger one, so $G$ rises from zero. For large $r$ the quadratic term wins and $G$ falls without limit. Between the two there is a maximum, found from the derivative

$$
\frac{dG}{dr}=2\pi b-2\pi h\,\Delta g\,r=2\pi\,(b-h\,\Delta g\,r).
$$

The bracket vanishes at $r=b/(h\,\Delta g)$, which is $r^*$. The second derivative is

$$
\frac{d^2G}{dr^2}=-2\pi h\,\Delta g ,
$$

which is negative for positive $\Delta g$. The stationary point is therefore a maximum along $r$.

The barrier follows by putting $r^*$ into $G(r)$. The edge term becomes

$$
2\pi b\,r^*=\frac{2\pi b^2}{h\,\Delta g},
$$

and the volume term becomes

$$
\pi h\,\Delta g\,(r^*)^2=\pi h\,\Delta g\,\frac{b^2}{h^2(\Delta g)^2}=\frac{\pi b^2}{h\,\Delta g}.
$$

The difference of the two is

$$
G^*=\frac{2\pi b^2}{h\,\Delta g}-\frac{\pi b^2}{h\,\Delta g}=\frac{\pi b^2}{h\,\Delta g}.
$$

At the critical radius the volume gain pays for half of the edge, and the other half is the barrier. Two short forms of the result are useful later: $G^*=\pi b\,r^*$ and $G^*=\pi h\,\Delta g\,(r^*)^2$.

The units agree. The product $h\,\Delta g$ is an energy per area, and $b$ is an energy per length, so $b/(h\,\Delta g)$ is a length and $b^2/(h\,\Delta g)$ is an energy. No constant of nature appears, so the formulas read the same in atomic units as in electronvolts and angstroms.

The critical radius can also be read as a balance of forces on the step. When the radius grows by $dr$, the island's area grows by $2\pi r\,dr$. Dividing $dG$ by this area gives the change of free energy per area gained:

$$
\frac{dG}{2\pi r\,dr}=\frac{b}{r}-h\,\Delta g .
$$

The term $h\,\Delta g$ pushes each length of step outward. The term $b/r$ pulls it inward, because a curved step gets longer as it moves out. A straight step has no such pull and advances under any positive $\Delta g$. At $r^*$ the two terms are equal, and the balance is unstable: a slightly larger island has a weaker inward pull and keeps growing.

The full curve takes a simple form when it is measured from its top. Replace $b$ by $h\,\Delta g\,r^*$ in $G(r)$, and then add and subtract $(r^*)^2$:

$$
G(r)=\pi h\,\Delta g\,(2r\,r^*-r^2)
=\pi h\,\Delta g\,\left[(r^*)^2-(r-r^*)^2\right].
$$

With the second short form of the barrier this is

$$
G(r)=G^*-\pi h\,\Delta g\,(r-r^*)^2 .
$$

The curve is a parabola, symmetric about $r^*$. It returns to zero at $r=2r^*$. An island between $r^*$ and $2r^*$ already lowers its free energy by growing, although it still costs more than the bare facet.

Numbers show the sizes involved. Take $h=3.0$ angstrom, $b=0.060$ eV/angstrom, a release of $0.10$ eV per atom and a volume of $20$ angstrom$^3$ per atom. These are round, rough values in the regime of implanted silicon regrowing on a (111) facet in a furnace. The driving energy is

$$
\Delta g=\frac{0.10}{20}=0.0050\ \text{eV/angstrom}^3,
$$

and $h\,\Delta g=3.0\times0.0050=0.015$ eV/angstrom$^2$. The critical radius is then

$$
r^*=\frac{0.060}{0.015}=4.0\ \text{angstrom}=0.40\ \text{nm}.
$$

The edge costs $2\pi\times0.060\times4.0=1.508$ eV, and the volume gives back $\pi\times4.0^2\times0.015=0.754$ eV. The barrier is

$$
G^*=1.508-0.754=0.754\ \text{eV},
$$

or $0.0277$ hartree. A numerical search for the top of $G(r)$, with the edge length and area of the circle found by summing along its outline, gives the same radius and barrier to the digits shown.

The parabola can be followed through these values. At $r=2.0$ and at $r=6.0$ angstrom, both $2.0$ angstrom from the top, $G$ is $0.565$ eV. At $8.0$ angstrom, which is $2r^*$, it is zero. At $10.0$ angstrom it is $-0.942$ eV, and the island is more stable than the bare facet.

The number of atoms in the critical island is its volume divided by the volume $\Omega$ of one atom:

$$
n^*=\frac{\pi (r^*)^2h}{\Omega}.
$$

In the example this is $7.5$. Such an island is far from a continuum disc, and the numbers above are estimates for that reason. The count is tied to the barrier. The energy released per atom is $\Omega\,\Delta g$, so the volume gain at $r^*$ is $n^*\Omega\,\Delta g$. This gain equals $G^*$, as shown above, and hence $G^*=n^*\Omega\,\Delta g$. With the unrounded count, $7.54\times0.10$ eV is again $0.754$ eV.

The limits of the formulas follow the same reasoning. As $\Delta g$ goes to zero with $b$ and $h$ fixed, both $r^*$ and $G^*$ grow without bound. A flat facet close to equilibrium with the amorphous phase therefore hardly regrows by islands, although a step already present would still advance. As $b$ goes to zero, both results vanish, and the facet no longer resists new layers. The picture of separate islands on a flat facet then fails, because steps form freely. For strong driving $r^*$ falls to the size of an atom, and the continuum model fails there too.

The way the barrier depends on height calls for care. At fixed $b$ a taller island would have a lower barrier, but $b$ does not stay fixed when the side wall gets taller. Suppose that the wall is ordinary interface with a free energy $\gamma$ per area, so that $b=\gamma h$. Then

$$
r^*=\frac{\gamma h}{h\,\Delta g}=\frac{\gamma}{\Delta g},\qquad
G^*=\frac{\pi\gamma^2h^2}{h\,\Delta g}=\frac{\pi\gamma^2h}{\Delta g}.
$$

The radius no longer depends on height, and the barrier is proportional to it. Under this assumption an island one layer high is easier to form than one of two layers.

So far the outline has been kept circular. To see whether another outline would offer an easier way over the barrier, let the edge follow

$$
r(\theta)=r^*+a\cos m\theta ,
$$

with a small amplitude $a$ and a whole number $m\ge1$. The area enclosed is

$$
\frac12\int_0^{2\pi}r^2\,d\theta
=\frac12\int_0^{2\pi}\left[(r^*)^2+2r^*a\cos m\theta+a^2\cos^2m\theta\right]d\theta .
$$

The cosine integrates to zero and its square to $\pi$, so the area is $\pi(r^*)^2+\pi a^2/2$.

The length of the edge is the integral of $\sqrt{r^2+r'^2}$, where $r'=-ma\sin m\theta$. Since $r'$ is small compared with $r$, the root is $r+r'^2/(2r)$ up to terms of higher order. To second order in $a$ the $r$ in the denominator may be replaced by $r^*$:

$$
\int_0^{2\pi}\left(r+\frac{r'^2}{2r^*}\right)d\theta
=2\pi r^*+\frac{\pi m^2a^2}{2r^*}.
$$

The change of free energy is $b$ times the added length, minus $h\,\Delta g$ times the added area. With $h\,\Delta g=b/r^*$ this is

$$
\delta G=\frac{\pi b\,m^2a^2}{2r^*}-\frac{b}{r^*}\,\frac{\pi a^2}{2}
=\frac{\pi b\,a^2}{2r^*}\,(m^2-1).
$$

For $m\ge2$ the change is positive, so these ripples of the edge cost energy. For $m=1$ it vanishes, because to first order in $a$ that outline is the same circle moved sideways by $a$. Uniform growth by $a$ is the remaining case. It gives $-\pi h\,\Delta g\,a^2$, as the parabola shows.

For $a=0.02$ angstrom in the example, the energy rises by $2.83\times10^{-5}$ eV for $m=2$ and by $7.54\times10^{-5}$ eV for $m=3$, while uniform growth lowers it by $1.88\times10^{-5}$ eV. The two increases are in the ratio $3:8$, as $m^2-1$ requires. The critical circle is thus a mountain pass: it is the highest point on the way from no island to a growing one, and the ground rises on both sides of the path.

This part has derived the critical radius and the barrier for a circular island, and has shown that the critical circle is a mountain pass between no island and a growing one. What remains is how likely islands are to grow and how fast they form, how they compete with other crystal grains and wrongly stacked islands, and how much the model's simplifications matter.

Numerical values quoted here were computed with a short program.
